\section*{Occupied Rows of Exchange: occ-RI-K and Adaptively Compressed Exchange}

\section{What the energy and its gradient use}

Q: You propose to compute only the occupied rows of the exchange matrix and still call the calculation Hartree--Fock or a hybrid. What are your conventions, and why should the energy survive?

A: Take real, spin-unrestricted orbitals with integer occupations, in atomic units. For each spin there are $N$ linearly independent basis functions with overlap $S$ and a square matrix $C=(C_o,C_v)$ with $C^TSC=1$, so that $C^{-1}=C^TS$. There are $o$ occupied columns (labels $i,j$; virtual labels $a$), and $D=C_oC_o^T$. With a positive sign for $K$ and an exact-exchange fraction $c_x\ge0$,
\begin{equation}
K_{\mu\nu}=\sum_{\lambda\sigma}(\mu\lambda|\nu\sigma)D_{\lambda\sigma},\qquad F=h+J+V_{xc}-c_xK .
\end{equation}
The occupied rows form the $o\times N$ matrix $W=C_o^TK$, with $W_{i\nu}=\sum_j(ij|j\nu)$. In the orbital basis write $A=K_{oo}=WC_o$ and $B=K_{vo}=(WC_v)^T$. By cyclic invariance of the trace,
\begin{equation}
E_K=-\frac{c_x}{2}\sum_{\rm spin}\mathrm{tr}(DK)=-\frac{c_x}{2}\sum_{\rm spin}\mathrm{tr}(C_o^TKC_o)=-\frac{c_x}{2}\sum_{\rm spin}\mathrm{tr}A .
\end{equation}
The other terms of $E$ depend on $D$ and do not contain $K$.

Q: A derivative knows about neighbouring densities, where $K$ itself has changed. Surely that brings in the rest of the matrix.

A: It does not at first order. The form $\mathrm{tr}(D'K[D])=\sum D'_{\mu\nu}(\mu\lambda|\nu\sigma)D_{\lambda\sigma}$ is symmetric in $D$ and $D'$, because $(\mu\lambda|\nu\sigma)=(\lambda\mu|\sigma\nu)$ for real functions. Hence $\delta\,\mathrm{tr}(DK)=2\,\mathrm{tr}(K\delta D)$, the factor 2 cancels the $1/2$, and $\delta E_K=-c_x\mathrm{tr}(K\delta D)$. The same argument for $J$ and the definition of $V_{xc}$ give $\delta E=\sum_{\rm spin}\mathrm{tr}(F\delta D)$. Now let $C\to Ce^{\kappa}$ with $\kappa_{ia}=-\kappa_{ai}$, so that $c_i\to c_i+\sum_a c_a\kappa_{ai}$ at first order. Rotations within the occupied or within the virtual space leave $D$ unchanged. Then
\begin{align}
\delta D&=\sum_{ai}\kappa_{ai}\,(c_ac_i^T+c_ic_a^T),\\
\delta E&=\sum_{ai}\kappa_{ai}(F_{ia}+F_{ai}),\qquad \frac{\partial E}{\partial\kappa_{ai}}=2F_{ai},
\end{align}
where the last step uses the symmetry of $F$. The exchange part is $-2c_xB_{ai}=-2c_x(WC_v)_{ia}$.

Q: And the DIIS error, which is built from full $N\times N$ products?

A: Insert $D=CPC^T$, where $P$ is 1 on the occupied diagonal and 0 elsewhere, and use $C^TSC=1$:
\begin{align}
C^T(FDS-SDF)C&=F^{\rm MO}P-PF^{\rm MO}\nonumber\\
&=\begin{pmatrix}F_{oo}&0\\F_{vo}&0\end{pmatrix}-\begin{pmatrix}F_{oo}&F_{ov}\\0&0\end{pmatrix}=\begin{pmatrix}0&-F_{ov}\\F_{vo}&0\end{pmatrix}.
\end{align}
The error is half the gradient arranged as an antisymmetric matrix. In the atomic basis the exchange part is explicit: $KDS=(KC_o)C_o^TS=W^TC_o^TS$, and $SDK$ is its transpose. So at a given idempotent $D$, any symmetric $\tilde K$ with $C_o^T\tilde K=W$ yields the same energy, gradient and error.

Idempotency matters. A superposed atomic guess is not idempotent, and the program builds one ordinary $K$ for it. For occupations $n_p$ the commutator element is $F_{pq}(n_q-n_p)$, so the rows of every orbital with $n_p\ne0$ are needed.

\section{From rows to a matrix}

Q: A rectangular $W$ cannot be diagonalized. What goes into the Fock matrix, and does it need the virtual orbitals?

A: Symmetry fixes the $oo$, $ov$ and $vo$ blocks of $\tilde K$ and leaves the $vv$ block $Y$ free. The occ-RI-K choice is $Y=0$. Transform back with $C^{-1}=C^TS$:
\begin{equation}
K'=SC_oAC_o^TS+SC_oB^TC_v^TS+SC_vBC_o^TS .
\end{equation}
From $CC^TS=1$ follows $C_vC_v^TS=1-C_oC_o^TS$, so $B^TC_v^TS=WC_vC_v^TS=W-AC_o^TS$. The third term is the transpose of the second. Adding, $A$ appears with weight $1-1-1=-1$:
\begin{equation}
K'=SC_oW+W^TC_o^TS-SC_oAC_o^TS .
\end{equation}
As a check, $C_o^TK'=W+AC_o^TS-AC_o^TS=W$, using $C_o^TW^T=A^T=A$. No virtual orbital appears. Under $C_o\to C_oU$ with $U$ orthogonal, $D$ and $K$ are unchanged, $W\to U^TW$ and $A\to U^TAU$, and each term is invariant.

\section{The fitted rows}

Q: Where does the resolution of the identity enter? Fitting $ij$ and leaving $j\nu$ unfitted looks like a different approximation from ordinary RI-K.

A: With $X$ auxiliary functions and the Coulomb metric $V_{PQ}=(P|Q)$ over the whole auxiliary set, RI replaces $(pq|rs)$ by $\sum_{PQ}(pq|P)V^{-1}_{PQ}(Q|rs)$. Group the factors from the left:
\begin{equation}
W_{i\nu}=\sum_{jQ}d^Q_{ij}\,(Q|j\nu),\qquad d_{ij}=V^{-1}b_{ij},\qquad b^P_{ij}=(P|ij).
\end{equation}
This is a regrouping of the same product, so $W$ equals the occupied rows of the full RI-K matrix. The fitted integrals keep the permutational symmetry used above, so $A_{ik}=\sum_j b_{ij}^TV^{-1}b_{jk}$ is symmetric and $W$ gives the gradient of the fitted energy. The sign of the fitting error follows from the residual $\delta_{ij}=\phi_i\phi_j-\sum_Pd^P_{ij}\chi_P$:
\begin{equation}
0\le(\delta_{ij}|\delta_{ij})=(ij|ij)-2d^Tb+d^TVd=(ij|ij)-b^TV^{-1}b ,
\end{equation}
since $Vd=b$. At fixed orbitals $E_K^{\rm RI}-E_K=\frac{c_x}{2}\sum_{ij}(\delta_{ij}|\delta_{ij})\ge0$, quadratic in the residual.

Your objection holds when a fit in another metric is used in this one-sided way. If the coefficients are $d+e$, as in the overlap metric, the one-sided pair error is $(\delta|\delta)-e^Tb$, linear in $e$ and of either sign, and $A_{ik}-A_{ki}=\sum_j(e_{ij}^Tb_{jk}-e_{kj}^Tb_{ji})$ has no reason to vanish.

Q: Give me a case.

A: Take triplet O$_2$ at an input distance of 1.21 \AA{} in cc-pVTZ, with cc-pVTZ-JKFIT for both $J$ and $K$: $N=60$, $X=158$, $o=9$ for $\alpha$ and 7 for $\beta$. The numerical output follows this text. First use orbitals rotated at random away from an initial guess, with UHF energy $-148.75480735$ Eh and error norm 5.66 Eh, so that neither symmetry nor convergence can hide a fault. The reference contracts four-index RI integrals with $D$. The rows agree with it to $8\times10^{-15}$ Eh. The energy from $K'$ differs by $3\times10^{-14}$ Eh and the error matrix by $8\times10^{-14}$ Eh, while the Fock matrices in the orthogonalized basis differ by up to 0.52 Eh. Along three random directions, finite differences of the reference energy and $2F_{ai}$ from $K'$ both give 0.44278487, 0.21427931 and 0.04403358 Eh/rad. All of these are tested.

The unfitted $\alpha$ exchange energy there is $-8.758583$ Eh. The Coulomb fit lies above it by $2.19\times10^{-4}$ Eh, a fraction $2.19\times10^{-4}/8.76=2.5\times10^{-5}$, and the inequality is tested pair by pair. The one-sided overlap fit lies below it by $2.47\times10^{-3}$ Eh, and its $A$ is unsymmetric by $2.7\times10^{-4}$ Eh against $2\times10^{-15}$ Eh for the Coulomb metric.

Q: What is saved?

A: Count multiply-adds per spin, leaving out integral evaluation and terms without a factor $X$. Both schemes form $(P|j\nu)$ at $oN^2X$. Standard RI-K then applies $L^{-1}$, where $V=LL^T$, to $oN$ vectors at $X^2/2$ each, and contracts over $oX$ for $N(N+1)/2$ symmetric elements. The occupied scheme forms $b_{ij}$ at $o^2NX$, makes two triangular solves, $X^2$ in all, for $o(o+1)/2$ pairs, and contracts to $W$ at $o^2NX$. For $\alpha$ spin the shared step is $9\cdot60^2\cdot158=5.12\times10^6$, and
\begin{align}
\text{standard: }&\tfrac12\,9\cdot60\cdot158^2+\tfrac12\,9\cdot158\cdot60\cdot61=9.34\times10^6,\\
\text{occupied: }&2\cdot9^2\cdot60\cdot158+\tfrac12\,9\cdot10\cdot158^2=2.66\times10^6 .
\end{align}
The extra work falls by $9.34/2.66=3.51$ and the total by $14.46/7.78=1.86$. These are counts, not timings. They form $b_{ij}$ for all $o^2$ pairs; using $b_{ij}=b_{ji}$ there as well reduces that term to $\tfrac12o(o+1)NX$, the occupied extra to $2.32\times10^6$, and the two ratios become 4.03 and 1.94. For $o\ll N$ the occupied extras vanish against the shared step, and the total ratio tends to $(N^2X+NX^2/2+N^2X/2)/(N^2X)=3/2+X/2N$. If the integrals are stored already multiplied by $L^{-1}$, both metric terms drop; the comparison is then about $oN^2X/2$ against $2o^2NX$, a gain for $N>4o$ (for $N>3o$ if $b_{ij}=b_{ji}$ is used) that tends to $3/2$ in the total.

\section{Fixed points}

Q: Equality at one density is not equality of the converged answer. You diagonalize a different matrix.

A: A density is stationary when $F_{vo}=0$. Since $\tilde F_{vo}=F_{vo}$ at every idempotent density, the stationary densities coincide. At such a point $\tilde F$ is block diagonal, and its occupied block equals $F_{oo}$, so the occupied eigenvalues and orbitals agree. One ordinary $K$ built from the converged $D$ restores the true $F$, and with it the virtual levels. Whether the occupied levels remain the lowest ones depends on $Y$ and needs the ordering derived below.

For O$_2$ an independent SCF with the four-index RI integrals gives $-149.67464437$ Eh, and the iteration with $K'$ gives the same eight decimals. Agreement of energy, density and occupied levels, and recovery of all levels after one full build, are tested. This reference shares the basis, fitting and mean-field errors, and its stability was not examined. For PBE0, with $c_x=0.25$ and a coarse grid of 10360 points, both routes give $-150.22645842$ Eh; the digits show agreement on that grid, not a grid-converged energy.

\section{Compressed exchange}

Q: Adaptively compressed exchange (ACE) also claims to reproduce $K$ on occupied orbitals. Is it the same object?

A: It is another choice of $Y$. First, $K$ is positive semidefinite: for $\psi=\sum_\mu x_\mu\chi_\mu$, $x^TKx=\sum_j(\psi\phi_j|\psi\phi_j)\ge0$, which in RI is a sum of terms $|L^{-1}(P|\psi\phi_j)|^2$. If $\psi$ is a normalized occupied function, rotate the occupied set so that $\psi$ is one member; the term $(\psi\psi|\psi\psi)$ is then positive, and in RI it stays positive if the auxiliary set holds one positive function. So $A\succ0$, and ACE defines
\begin{equation}
K_{\rm ACE}=W^TA^{-1}W,\qquad C^TK_{\rm ACE}C=\begin{pmatrix}A\\B\end{pmatrix}A^{-1}\begin{pmatrix}A&B^T\end{pmatrix}=\begin{pmatrix}A&B^T\\B&BA^{-1}B^T\end{pmatrix},
\end{equation}
where $WC=(A\;\,B^T)$ was used. The occupied rows are those of $K$, so everything shown for $K'$ holds for ACE, and both are built from the same $W$. The tests of the $\alpha$ occupied rows, the energy and the error matrix at the unconverged point, and of the UHF energy, density and occupied levels, are applied to it and hold, with Fock differences up to 0.38 Eh. The finite-difference gradient, the final full build and the PBE0 iteration were run for $K'$ only.

Q: Then what singles out either choice?

A: One factorization, verified by multiplying out:
\begin{equation}
\begin{pmatrix}A&B^T\\B&Y\end{pmatrix}=\begin{pmatrix}1&0\\BA^{-1}&1\end{pmatrix}\begin{pmatrix}A&0\\0&Y-BA^{-1}B^T\end{pmatrix}\begin{pmatrix}1&A^{-1}B^T\\0&1\end{pmatrix}.
\end{equation}
The outer factors are invertible and transposes of each other, so by Sylvester's law of inertia the numbers of positive, negative and zero eigenvalues are those of the middle matrix. Write $M\succeq M'$ when $M-M'$ is positive semidefinite. Four results follow. The completion is semidefinite if and only if $Y\succeq BA^{-1}B^T$, so ACE is the least semidefinite completion in this order. Its rank is $o+\mathrm{rank}(Y-BA^{-1}B^T)$, so ACE is the unique completion of rank $o$. For $Y=0$ the lower block is $-BA^{-1}B^T$, so $K'$ has $o$ positive and $\mathrm{rank}\,B$ negative eigenvalues. For $Y=K_{vv}$ the matrix is $K\succeq0$, so the Schur complement $K_{vv}-BA^{-1}B^T$ is semidefinite. Together,
\begin{equation}
0\preceq BA^{-1}B^T\preceq K_{vv}.
\end{equation}
The choice $Y=0$ is least in another sense: in an orthonormal basis $\|\tilde K\|_F^2=\|A\|_F^2+2\|B\|_F^2+\|Y\|_F^2$.

At the unconverged $\alpha$ point the lowest eigenvalue of $A$ is 1.016 Eh and $B$ has rank 9. The counts of positive and negative eigenvalues are $(60,0)$ for $K$, and, as tested, $(9,0)$ for ACE and $(9,9)$ for $K'$, whose lowest eigenvalue is $-0.256$ Eh. Keeping 0.9 of the ACE block leaves $-0.1\,BA^{-1}B^T$ in the middle matrix, and a negative eigenvalue, $-0.0255$ Eh, duly appears. The Schur complement spans 0.0105 to 0.635 Eh. The Frobenius norms give $\|Y\|_F^2=7.9143^2-7.9024^2=0.19$ Eh$^2$ for ACE and $8.1544^2-7.9024^2=4.05$ Eh$^2$ for $K$, so at this point ACE restores about 5\% of the squared norm of $K_{vv}$.

Q: Does that remainder ever matter for occupied quantities?

A: It matters when the operator is frozen while the orbitals move, as in an inner loop that updates $J$ and $V_{xc}$ alone. For new occupied columns $C_o+C_vx$, the frozen operators differ by $C^T(K-\tilde K)(C_o+C_vx)$, which is $(K_{vv}-Y)x$ in the virtual rows. The ordering gives $0\preceq K_{vv}-BA^{-1}B^T\preceq K_{vv}$, so the spectral norm of this operator for ACE does not exceed that for $Y=0$. This orders the bounds on the error, not the error for each $x$.

\section{Virtual levels and the aufbau order}

Q: What happens to the virtual eigenvalues, and can one of them drop below an occupied level?

A: At convergence $\tilde F_{vv}=F_{vv}+c_x(K_{vv}-Y)$, so $F_{vv}\preceq F_{vv}^{\rm ACE}\preceq F'_{vv}$ for $c_x\ge0$. The $k$-th eigenvalue is the minimum over $k$-dimensional subspaces of the largest Rayleigh quotient in the subspace. Raising the quotient for every vector cannot lower that minimum, so
\begin{equation}
\varepsilon_k\le\varepsilon_k^{\rm ACE}\le\varepsilon_k' \quad\text{for the $k$-th virtual level.}
\end{equation}
Exchange lowers virtual levels, and discarding it removes that attraction. The occupied levels do not move, so an aufbau solution of $F$ is an aufbau solution of $\tilde F$ and the gap cannot shrink. The converse fails: a stationary state with a hole below its highest occupied level in $F$ can look aufbau in $\tilde F$ if the shift lifts the hole. The final full build exposes this.

The ordering is tested for every level. The UHF $\alpha$ HOMO is $-0.55535$ Eh and the LUMO is 0.37443, 0.52576 and 0.54873 Eh for full, ACE and occupied exchange, so the gap grows from $0.37443+0.55535=0.92978$ Eh, or 25.30 eV, to 29.42 and 30.04 eV. These positive levels are set by the basis. In aug-cc-pVTZ the $\alpha$ LUMO is 0.0985, 0.1038 and 0.1061 Eh and the gaps are 17.9, 18.1 and 18.1 eV: the order is the same, but a diffuse orbital feels little exchange and the shift is about 0.2 eV.

Q: For $\beta$ spin your output has 0.10842 Eh for the full LUMO and the same 0.42913 Eh for both approximations. Is that a fault?

A: It follows from symmetry. For a density with the molecular symmetry $K$ commutes with the point group, so $B_{ai}=0$ unless $a$ and $i$ share a representation. In a representation with no occupied orbital, $BA^{-1}B^T$ vanishes and ACE equals $Y=0$. The seven $\beta$ electrons of the triplet leave $\pi_g$ empty, whereas $\alpha$ fills it. The symmetry labels were not computed, so assigning the 0.42913 Eh level to $\pi_g$ is an inference. In cc-pVTZ the $\beta$ gap goes from 18.56 to 27.29 eV in both schemes. The equality of the two LUMOs lasts only while the raised $\pi_g$ level stays lowest: in aug-cc-pVTZ a diffuse $\sigma_u$ level falls below it, ACE and occupied exchange give 0.1054 and 0.1079 Eh, and the gap goes from 18.1 to only about 18.6 eV. PBE0 shows the same equality, $-0.10117$ Eh against $0.00250$ Eh twice, a rise of about 0.10 Eh. That the raised level is positive belongs to this basis: in aug-cc-pVTZ it goes from $-0.1087$ to $-0.0096$ Eh, again equal in both schemes, and stays negative.

\section{Steps and second derivatives}

Q: Same gradient, different matrix. Is the iteration the same?

A: No. Diagonalizing $\tilde F$ finds an invariant subspace with columns $(1;x)$, where $x$ is $(N-o)\times o$. The condition $\tilde F(1;x)=(1;x)\Lambda$ has upper rows $\Lambda=F_{oo}+F_{ov}x$ and lower rows $F_{vo}+\tilde F_{vv}x=x\Lambda$. Eliminating $\Lambda$,
\begin{equation}
F_{vo}+\tilde F_{vv}x-xF_{oo}-xF_{ov}x=0 .
\end{equation}
Near convergence $F_{vo}$ and $x$ are both small, the last term is of third order, and $\mathcal Lx\equiv\tilde F_{vv}x-xF_{oo}=-F_{vo}$ is a Sylvester equation. With $\langle x,y\rangle=\mathrm{tr}\,x^Ty$, $\mathcal L$ is symmetric, its eigenvalues are differences of virtual and occupied levels, and it is positive when there is a gap. Put $g=F_{vo}$. The energy lowering at first order in the step is $-2\langle x,g\rangle=2\langle g,\mathcal L^{-1}g\rangle$. Completing the square,
\begin{equation}
2\langle g,y\rangle-\langle y,\mathcal Ly\rangle=\langle g,\mathcal L^{-1}g\rangle-\langle z,\mathcal Lz\rangle,\qquad z=y-\mathcal L^{-1}g ,
\end{equation}
so $\langle g,\mathcal L^{-1}g\rangle$ is the maximum of the left side over $y$. Raising $\tilde F_{vv}$ raises $\langle y,\mathcal Ly\rangle$ for each $y$ and cannot raise the maximum. The first-order lowering is ordered full $\ge$ ACE $\ge$ occupied, and $c_x(K_{vv}-Y)$ acts as an operator-valued level shift. This does not order the true energy change. Since $x$ is of order $g$, the term of second order in the step is also of order $g^2$. For a single mode with half curvature $m$ and denominator $\ell$, the step $x=-g/\ell$ lowers the energy by $g^2(2/\ell-m/\ell^2)$, whose derivative in $\ell$ is $2g^2(m-\ell)/\ell^3$. Where the step overshoots, $m>\ell$, a small rise of $\ell$ lowers the energy more.

The linearized step and this order are tested for $\beta$ spin after a small random displacement from the solution. The first-order lowerings are 7.7016, 7.5882 and $7.5801\times10^{-6}$ Eh, that is 1.5\% and 1.6\% below the full value. These sizes belong to this one direction. In DIIS, equal densities would give equal errors and coefficients, but the mixed matrices $\sum_kc_k\tilde F_k$ differ, so the paths separate at the first step: $-149.667173$, $-149.666926$ and $-149.666707$ Eh. Convergence took 11, 12 and 12 builds in this one case. The first-order ordering says nothing general about such counts.

Q: Then where does the method give a wrong number if used without care?

A: Where $F_{vv}$ enters, as in second derivatives. Rotate one same-spin pair in Hartree--Fock: $c_i\to c_i\cos t+c_a\sin t$. To second order $\delta D=t(c_ac_i^T+c_ic_a^T)+t^2(c_ac_a^T-c_ic_i^T)$. The energy is quadratic in $D$, so in the orbital basis
\begin{equation}
\Delta E=\mathrm{tr}(F\delta D)+\tfrac12\sum_{pqrs}\delta D_{pq}\delta D_{rs}\,[(pq|rs)-(pr|qs)] .
\end{equation}
The first term contributes $t^2(F_{aa}-F_{ii})$. In the second, $pq$ and $rs$ each run over $ai$ and $ia$. The four Coulomb terms all equal $(ai|ai)$. The exchange terms are $(aa|ii)$ for $pq=rs$, twice, and $(ai|ai)$ for $pq\ne rs$, twice. The $t^2$ coefficient of the second term is $\frac12[4(ai|ai)-2(aa|ii)-2(ai|ai)]$, and $E''$ is twice the total:
\begin{equation}
E''=2\,[F_{aa}-F_{ii}+(ai|ai)-(aa|ii)] .
\end{equation}
For the $\beta$ HOMO and LUMO,
\begin{equation}
E''=2\,[0.10842+0.57382+0.01542-0.50061]=0.3941\ \text{Eh/rad}^2 ,
\end{equation}
and the finite difference gives 0.39409, a tested agreement. With $F'$ the element $F_{aa}$ rises by $K_{aa}=0.371593$ Eh, so $E''$ becomes $0.39409+2(0.371593)=1.13728$ Eh/rad$^2$, also tested, and 2.9 times the true curvature. If both levels are degenerate $\pi$ pairs, the two integrals, $E''$ and this ratio refer to the particular components the SCF returned, while the shift $2K_{aa}$ is the same for every component. ACE prints the same 1.13728, which means $(BA^{-1}B^T)_{aa}=0$ to these digits; since $A\succ0$, row $a$ of $B$ vanishes, as the symmetry argument requires. For a general rotation with $\kappa_{ai}=x_{ai}$ the second-order part of $\delta D$, $\frac12[\kappa,[\kappa,P]]$, has the blocks $xx^T$ (virtual) and $-x^Tx$ (occupied), so $\mathrm{tr}(F\delta D)$ contains $\langle x,F_{vv}x\rangle-\langle x,xF_{oo}\rangle$. The error of the HF Hessian, $2(K_{vv}-Y)$ acting on $x$, is therefore semidefinite, and a stability analysis with $\tilde F$ could report a saddle point as a minimum. Stability analysis, linear response and any expression with virtual orbital energies in a denominator need the true $K_{vv}$ of the converged density, not $Y$. It comes from one full build or, where only products $K_{vv}x$ occur, from $K$ acting on the columns $C_vx$.

\section*{Calculated quantities}
\begin{verbatim}
O2 triplet R = 1.21 angstrom, N = 60, X = 158, o = 9 (alpha), 7 (beta)
test point: E = -148.75480735 Eh, max |W - Co^T K| = 8.0e-15 Eh
test point: norm of DIIS error = 5.662646 Eh
  full: |dE| = 5.7e-14, max|d error| = 6.9e-14, max|dF| = 7.9e-13 Eh
  ace: |dE| = 5.7e-14, max|d error| = 1.0e-13, max|dF| = 3.8e-01 Eh
  occ: |dE| = 2.8e-14, max|d error| = 7.5e-14, max|dF| = 5.2e-01 Eh
  directional gradient: finite difference 0.44278487, occ rows 0.44278487 Eh/rad
  directional gradient: finite difference 0.21427931, occ rows 0.21427931 Eh/rad
  directional gradient: finite difference 0.04403358, occ rows 0.04403358 Eh/rad
alpha: lowest eig A = 1.01567 Eh, rank B = 9
  (n+, n-): full (60, 0), ace (9, 0), occ (9, 9)
  eig K-K_ace (vv): 1.05e-02 to 0.63492 Eh; lowest eig K_occ -0.25648 Eh
  lowest eig with 0.9 of the ACE vv block: -2.55e-02 Eh
  Frobenius norm: full 8.1544, ace 7.9143, occ 7.9024 Eh
  exact E_K(alpha) = -8.758583 Eh
  fit error of E_K: Coulomb 2.19e-04, overlap -2.47e-03 Eh
  max |A-A^T|: Coulomb 2.2e-15, overlap 2.7e-04 Eh
UHF reference energy = -149.67464437 Eh
  full: E = -149.67464437 Eh, 11 builds, E after step 1 = -149.667173 Eh
  ace: E = -149.67464437 Eh, 12 builds, E after step 1 = -149.666926 Eh
  occ: E = -149.67464437 Eh, 12 builds, E after step 1 = -149.666707 Eh
  alpha HOMO -0.55535 Eh; LUMO full/ace/occ 0.37443 0.52576 0.54873 Eh
  alpha gap full/ace/occ 25.301 29.419 30.044 eV
  beta HOMO -0.57382 Eh; LUMO full/ace/occ 0.10842 0.42913 0.42913 Eh
  beta gap full/ace/occ 18.565 27.292 27.292 eV
PBE0 (cx = 0.25, 10360 points): ref -150.22645842, occ -150.22645842 Eh, 10 builds
  beta HOMO -0.47216; LUMO full/ace/occ -0.10117 0.00250 0.00250 Eh
step full: |x| = 6.0333e-04 rad, first-order lowering 7.7016e-06 Eh
step ace: |x| = 5.8351e-04 rad, first-order lowering 7.5882e-06 Eh
step occ: |x| = 5.8180e-04 rad, first-order lowering 7.5801e-06 Eh
(ai|ai) = 0.015419, (aa|ii) = 0.500612, K_aa = 0.371593 Eh
E" finite difference 0.39409; full/ace/occ 0.39409 1.13728 1.13728 Eh/rad^2
alpha multiply-adds (1e6): shared 5.12, standard extra 9.34, occ extra 2.66
  ratio extra 3.51, ratio total 1.86
\end{verbatim}
